\section*{Direction-Averaged Poole-Frenkel Emission from a Coulombic Trap}

\section*{Problem}

A gate insulator on a two-dimensional channel contains donor-like traps. Such a trap is neutral when it holds its electron and has charge $+q$ when empty, so the departing electron feels a Coulomb attraction. The insulator is isotropic, with permittivity $\varepsilon$, and the field is uniform with magnitude $F$. Let $\theta$ be the angle between an escape ray and the electric force on the electron. The one-dimensional Poole-Frenkel formula applies the barrier at $\theta=0$ to all emission.

Use the following model for the other directions. The attempt rate per solid angle is isotropic and independent of field, and electrons leave along straight rays. A ray pointing against the force keeps its zero-field barrier.

\begin{enumerate}
\item Find the barrier lowering along each forward ray, and examine what the potential does along a backward ray.
\item Average the emission rate over the sphere. Express its ratio to the zero-field rate through $\gamma=\Delta E/kT$, where $\Delta E$ is the lowering at $\theta=0$.
\item Show that both the enhancement and its logarithmic slope are smaller than the one-dimensional formula predicts. Find the weak- and strong-field limits, and determine whether the backward-ray convention matters.
\item A one-dimensional formula is used to extract a permittivity from the slope of $\ln(\text{emission rate})$ against $\sqrt F$. What does it return if the averaged model holds?
\item Evaluate the results for a 20 nm amorphous TiO$_2$ film at 300 K and 0.5 MV/cm. Take the rough values 6 for the optical relative permittivity, 0.6 eV for the trap depth and $10^{13}\ \mathrm{s^{-1}}$ for the attempt rate. Assess the main omissions.
\end{enumerate}

\section*{Solution}

\subsection*{1. The barrier along a ray}

Define $A=q^2/(4\pi\varepsilon)$. At distance $r$ from the trap, the electron's potential energy is
\begin{equation}
V(r,\theta)=-\frac{A}{r}-qFr\cos\theta .
\end{equation}
The second term is negative in the direction of the force, where the field does work on the electron. For $\cos\theta>0$, a stationary point satisfies
\begin{equation}
\frac{\partial V}{\partial r}=\frac{A}{r^2}-qF\cos\theta=0,
\qquad
r_m(\theta)=\sqrt{\frac{A}{qF\cos\theta}} .
\end{equation}
Since $\partial^2V/\partial r^2=-2A/r^3<0$, it is a maximum. The two terms of $V$ are equal there:
\begin{equation}
\frac{A}{r_m}=qFr_m\cos\theta=\sqrt{AqF\cos\theta}.
\end{equation}
Without the field the electron must reach $V=0$. With the field it must reach $V(r_m)=-2\sqrt{AqF\cos\theta}$. The barrier is therefore lowered by
\begin{equation}
\delta(\theta)=\Delta E\sqrt{\cos\theta},\qquad
\Delta E=2\sqrt{AqF}.
\end{equation}

For $\cos\theta<0$, both terms in $\partial V/\partial r$ are positive, so the potential rises without a maximum. A straight backward ray offers no classical escape to infinity. Keeping the zero-field barrier there is thus a convention, not a consequence of the potential. It makes the averaged rate join continuously to the zero-field rate; its influence within the straight-ray model is bounded in part 3.

\subsection*{2. The average over directions}

A forward ray gains the Boltzmann factor $e^{\delta/kT}$, while a backward ray has factor 1. The element of solid angle is $2\pi\sin\theta\,d\theta$. With $u=\cos\theta$, division by $4\pi$ gives
\begin{equation}
X(\gamma)=\frac12+\frac12\int_0^1 e^{\gamma\sqrt u}\,du .
\end{equation}
Put $u=s^2$, so that $du=2s\,ds$:
\begin{equation}
X=\frac12+\int_0^1 s\,e^{\gamma s}\,ds .
\label{eq:moment}
\end{equation}
Integration by parts yields
\begin{align}
\int_0^1 s\,e^{\gamma s}\,ds
&=\left[\frac{s e^{\gamma s}}{\gamma}\right]_0^1
-\frac1\gamma\int_0^1e^{\gamma s}\,ds\\
&=\frac{e^\gamma}{\gamma}-\frac{e^\gamma-1}{\gamma^2}
=\frac{1+(\gamma-1)e^\gamma}{\gamma^2}.
\end{align}
Hence
\begin{equation}
\boxed{X(\gamma)=\frac12+\frac{1+(\gamma-1)e^\gamma}{\gamma^2}}.
\end{equation}
The one-dimensional enhancement is $e^\gamma$.

\subsection*{3. Why the enhancement is weaker}

For $\gamma>0$, every forward factor $e^{\gamma\sqrt u}$ with $u<1$ is below $e^\gamma$, and so is the backward factor 1. Therefore $X<e^\gamma$.

The slope needs a separate argument. Equation~\eqref{eq:moment} is an average of $e^{\gamma s}$ over a normalized distribution: weight $1/2$ sits at $s=0$, and density $s$ on $0<s\leq1$ supplies the other half. Differentiation gives
\begin{equation}
\frac{d\ln X}{d\gamma}
=\frac{\displaystyle\int_0^1s^2e^{\gamma s}\,ds}
{\displaystyle\frac12+\int_0^1s\,e^{\gamma s}\,ds}
=\langle s\rangle_\gamma<1,
\end{equation}
where $\langle\cdots\rangle_\gamma$ includes the Boltzmann weight $e^{\gamma s}$. The one-dimensional slope is 1. A second differentiation gives
\begin{equation}
\frac{d^2\ln X}{d\gamma^2}
=\langle s^2\rangle_\gamma-\langle s\rangle_\gamma^2>0 .
\end{equation}
The slope therefore increases with field but remains below 1. Physically, stronger fields favour rays closer to the force, whose lowering is closer to $\Delta E$.

\paragraph{Weak field.}
Expanding the exponential in Eq.~\eqref{eq:moment} gives
\begin{equation}
X=\frac12+\sum_{n=0}^{\infty}\frac{\gamma^n}{n!}\int_0^1s^{n+1}ds
=\frac12+\sum_{n=0}^{\infty}\frac{\gamma^n}{n!(n+2)}
=1+\frac{\gamma}{3}+\frac{\gamma^2}{8}+\cdots .
\end{equation}
The initial slope is one third of the one-dimensional value. Half of this model's rays receive no lowering, and the others receive less than $\Delta E$ except on the axis.

\paragraph{Strong field.}
For $\gamma\gg1$, the closed result gives
\begin{equation}
X\simeq e^\gamma\left(\frac1\gamma-\frac1{\gamma^2}\right)
\simeq\frac{e^\gamma}{\gamma}.
\end{equation}
The factor $1/\gamma$ is the effective fraction of the sphere through which electrons leave. Near the axis, $\sqrt{\cos\theta}\simeq1-\theta^2/4$, so
\begin{equation}
X\simeq\frac{e^\gamma}{2}\int_0^\infty
\theta e^{-\gamma\theta^2/4}\,d\theta=\frac{e^\gamma}{\gamma}.
\end{equation}
In this approximation a cone of half-angle $\Theta$ carries the fraction $1-e^{-\gamma\Theta^2/4}$. Setting it to $1/2$ gives $\Theta\simeq2\sqrt{\ln2/\gamma}$.

\paragraph{The backward convention.}
Replace the backward contribution $1/2$ by a constant $b$, with $0\leq b\leq1/2$. The value $b=0$ removes backward emission. This lowers $X$ by at most $1/2$, so $X<e^\gamma$ survives. The slope becomes
\begin{equation}
\frac{\int_0^1s^2e^{\gamma s}ds}{b+\int_0^1s e^{\gamma s}ds}
\leq
\frac{\int_0^1s^2e^{\gamma s}ds}{\int_0^1s e^{\gamma s}ds}<1,
\end{equation}
because $s^2<s$ inside the interval. The weakening does not depend on the convention, although the weak-field value does: with fixed $b<1/2$, the rate fails to return to its zero-field value as $F\to0$.

This bound covers only a field-independent $b$, and straight rays are themselves an idealization, because the field bends an orbit. The motion in Eq.~(1) separates in the coordinates $u^2=r+z$ and $v^2=r-z$, with $z$ along the force. For an electron of energy $E<0$ launched from the trap at angle $\theta$, the $u$ motion has the separation constant $2A\cos^2(\theta/2)$ and meets the barrier $|E|u^2-qFu^4/2$, whose maximum is $E^2/(2qF)$. Escape therefore requires $|E|<\Delta E\cos(\theta/2)$, so backward launches also see a lowered threshold. With $s=\cos(\theta/2)$ the isotropic average becomes $2\int_0^1 s\,e^{\gamma s}ds=2X-1$. This is again an average of $e^{\gamma s}$ with $s<1$, so it stays below $e^\gamma$ with slope below 1, but its initial slope is $2/3$ and at strong field it is twice $X$. Both pictures also need a mean free path longer than $r_m$, which is doubtful in an amorphous film.

\subsection*{4. The apparent permittivity}

At fixed temperature, $\gamma=c\sqrt{F/\varepsilon}$, where $c$ contains neither $F$ nor $\varepsilon$. The averaged model has the local slope
\begin{equation}
\frac{d\ln X}{d\sqrt F}
=\frac{c}{\sqrt\varepsilon}\frac{d\ln X}{d\gamma}.
\end{equation}
The one-dimensional reading equates this to $c/\sqrt{\varepsilon_{\rm app}}$. Thus
\begin{equation}
\varepsilon_{\rm app}
=\frac{\varepsilon}{(d\ln X/d\gamma)^2}>\varepsilon .
\end{equation}
Within this classical model the inferred permittivity is too large; tunnelling, discussed at the end, can cancel or reverse the error. Since the slope rises from $1/3$ towards 1, $\varepsilon_{\rm app}$ falls from $9\varepsilon$ towards $\varepsilon$ as the field grows. The value $9\varepsilon$ belongs to the backward-ray convention; bent orbits give $9\varepsilon/4$. It is also out of reach in a thin film. For the mid-film trap of part 5, $r_m$ equals the 10 nm to the gate at 0.024 MV/cm, where $\varepsilon_{\rm app}\simeq2.8\,\varepsilon$.

For the numerical slope, another integration by parts gives
\begin{equation}
\int_0^1s^2e^{\gamma s}ds
=\frac{e^\gamma}{\gamma}-\frac2\gamma\int_0^1s e^{\gamma s}ds
=\frac{e^\gamma(\gamma^2-2\gamma+2)-2}{\gamma^3}.
\end{equation}

\subsection*{5. A TiO$_2$ gate insulator}

The field is $0.5\ \mathrm{MV/cm}=0.05\ \mathrm{V/nm}$, and $A=0.240\ \mathrm{eV\,nm}$. On the axis,
\begin{align}
r_m&=\sqrt{\frac{0.240}{0.05}}=2.19\ \mathrm{nm},\\
\Delta E&=2\sqrt{0.240\times0.05}=0.219\ \mathrm{eV},\\
\gamma&=\frac{0.2191}{0.02585}=8.475 .
\end{align}
The remaining axial barrier is $0.381$ eV. The two enhancements are
\begin{align}
e^\gamma&=4.79\times10^3,\\
X&=\frac12+\frac{1+7.475\times4792}{8.475^2}=499 .
\end{align}
The one-dimensional formula is therefore 9.6 times the averaged result. Locating the potential maximum numerically on each forward ray and integrating over the sphere also gives 499.

With the stated attempt rate, the zero-field emission rate is $833\ \mathrm{s^{-1}}$. The averaged model raises it to $4.2\times10^5\ \mathrm{s^{-1}}$; the one-dimensional formula gives $4.0\times10^6\ \mathrm{s^{-1}}$. Half the emission lies within $30.5^\circ$ of the force, compared with $32.8^\circ$ from the near-axis estimate. Within the straight-ray model, removing the backward contribution would reduce the averaged rate by only 0.10\%. With the bent orbits of part 3 the enhancement is 997, the one-dimensional formula is 4.8 times larger, backward launches supply 5.6\%, half the emission is launched within $43.7^\circ$, and the local slope is almost unchanged at 0.898.

The local logarithmic slope is 0.897, so
\begin{equation}
\frac{\varepsilon_{\rm app}}{\varepsilon_0}
=\frac{6}{0.897^2}\simeq7.5 .
\end{equation}
Using instead the two rates at 0.2 and 0.5 MV/cm gives
\begin{equation}
\frac{\ln(499.2/32.81)}{8.475-5.360}=0.874,
\qquad
\frac{\varepsilon_{\rm app}}{\varepsilon_0}\simeq7.9 .
\end{equation}
The larger error reflects the smaller slope at lower fields. A modest error in slope can thus accompany an error in rate that is tenfold in the straight-ray model and fivefold with bent orbits.

\subsection*{When the prefactor also changes}

The angular average assigns each direction a fixed attempt rate. A different limit is equilibrium flux through the true saddle, which lies on the axis at $z_0=r_m(0)$. Let $\rho$ be the distance from the axis in the plane through this saddle. For small $\rho$,
\begin{equation}
V\simeq-\frac{A}{z_0}-qFz_0+\frac{A\rho^2}{2z_0^3}.
\end{equation}
The thermally weighted escape area is
\begin{equation}
a=\int_0^\infty2\pi\rho\,
e^{-A\rho^2/(2z_0^3kT)}\,d\rho
=\frac{2\pi z_0^3kT}{A}
=\frac{4\pi z_0^2}{\gamma},
\end{equation}
where the last step uses $A/z_0=\Delta E/2=\gamma kT/2$. The angular fraction $1/\gamma$ reappears, but the saddle also moves inward. At fixed temperature and permittivity, $z_0^2\propto1/F\propto\gamma^{-2}$. If the thermal speed and the population factor of the well do not depend on field, the rate varies as $\gamma^{-3}e^\gamma$, with slope
\begin{equation}
1-\frac3\gamma=0.646
\end{equation}
at 0.5 MV/cm. The apparent relative permittivity would then be about 14. This harmonic result requires $\gamma\gg1$, thermal equilibrium up to the saddle and no return after crossing. With the full potential the integral over the plane diverges. A spherical dividing surface, with its radius chosen to minimize the flux, avoids this and gives at 0.5 MV/cm a slope of 0.65 and an enhancement over zero field of only about 16. It shows that the constant-prefactor assumption can affect the inferred permittivity more than the angular average does.

\subsection*{Comparison with a real film}

The inputs are rough values for amorphous TiO$_2$; permittivity, trap depth and breakdown vary with phase and deposition. The use of the optical permittivity is also uncertain. At the speed $\sqrt{kT/m}$, an electron of free mass travels $r_m$ in about 32 fs; allowing for its acceleration in the well, with energy $kT$ above the barrier top, it needs about 13 fs. A representative 0.1 eV phonon has a period of 41 fs. These times are of the same order, so the lattice may partly screen the departing charge. With a rough static relative permittivity of 40 and all other inputs unchanged, $\gamma=3.28$ and $X=6.2$, against 27 in one dimension. The barrier then lies only 0.85 nm from the trap, where a continuum Coulomb law is doubtful. Screening could therefore lower the calculated enhancement from 499 towards 6. The predicted rate is uncertain by much more than its printed digits suggest, but the averaged enhancement remains below the one-dimensional one in both cases.

Tunnelling acts in the opposite direction. A WKB calculation along the axis, with thermally weighted energies from the trap level upwards, multiplies the classical axial rate by 1.24 for the free-electron mass and by 1.7 for 0.4 of that mass. It does not include the angular dependence of tunnelling, and it treats the energies between the trap level and the barrier top as a continuum. The 1s state of the Coulomb well is the one that short-range binding pulls down to become the 0.6 eV trap level. The next field-free s level, near $-0.11$ eV for the free mass and $-0.06$ eV for 0.4 of it, lies above the barrier top at $-0.22$ eV. With no intermediate level in this model, the factors only indicate the size of a phonon-assisted effect. They grow with field and so steepen the plot. Applying the same WKB factor to each forward ray gives at 0.5 MV/cm a local slope of 0.96 for the free mass and 1.06 for 0.4 of it, that is, apparent relative permittivities of 6.5 and 5.3. The overestimate found in part 4 can therefore shrink or change sign in a real film.

At 358 K, with trap depth and attempt rate held fixed, $\gamma$ falls to 7.10 and $X$ to 147. The absolute averaged rate nevertheless rises to $5.3\times10^6\ \mathrm{s^{-1}}$, because heating makes the zero-field barrier easier to cross.

For a trap in the middle of the film and escape towards a metal gate, the image effect of that gate changes the axial barrier at 0.5 MV/cm by about $-0.2$ meV, which is negligible beside $kT$. At zero field the barrier lies far out, and the same images lower it by about 42 meV on the ray towards the gate, which roughly doubles the direction-averaged zero-field rate. The values $833\ \mathrm{s^{-1}}$ and 499 thus refer to an unbounded insulator. In the film the rate at 0.5 MV/cm hardly changes, but its ratio to the zero-field rate falls to about 235 with this gate alone. Traps near an electrode need a separate calculation. An empty neighbour at a distance $2r_m$ along the force would pull on an electron at the axial maximum as strongly as the original trap does if both charges were screened by the same permittivity; a long-empty neighbour screened by the static value 40 pulls only 0.15 times as strongly. This spacing corresponds to a density near $1.2\times10^{19}\ \mathrm{cm^{-3}}$; the isolated-trap model requires a much lower density of empty traps. In an unbounded insulator, a forward neighbour on the axis at the mean spacing raises the axial rate by a factor 1.3 at $10^{18}\ \mathrm{cm^{-3}}$ and 1.05 at $10^{17}\ \mathrm{cm^{-3}}$ with optical screening, or 1.04 and 1.007 with static screening. These spacings, 10 and 21.5 nm, already reach or pass the gate for a mid-film trap. The space charge matters as well: $10^{18}\ \mathrm{cm^{-3}}$ empty traps change the field across the film by about 0.09 MV/cm with the static permittivity, so the field is no longer uniform. The chosen field is half of a rough 1 MV/cm breakdown field.

These are emission rates, not leakage currents. A current also depends on trap occupancy, transport between traps and injection at the contacts, so a measured current slope cannot be assigned to this angular effect without controlling those factors. The field table is in the numerical output.

\section*{Computed values}
\begin{verbatim}
Optical relative permittivity (rough): 6
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Field: 0.5 MV/cm
Trap depth (rough): 0.6 eV
Attempt rate (rough): 1e+13 1/s
Film thickness: 20 nm
Coulomb strength A: 0.24 eV nm
Barrier distance on axis: 2.191 nm
Barrier lowering on axis: 0.2191 eV
Remaining barrier on axis: 0.3809 eV
gamma: 8.475
1D enhancement: 4792
Direction-averaged enhancement, formula: 499.2
Direction-averaged enhancement, numerical: 499.2
1D / averaged enhancement: 9.599
Zero-field emission rate: 832.6 1/s
1D emission rate: 3.99e+06 1/s
Averaged emission rate: 4.156e+05 1/s
Half-emission cone angle: 30.53 degree
Near-axis cone estimate: 32.77 degree
Log slope d ln X/d gamma, formula: 0.8969
Log slope, numerical: 0.8969
Apparent relative permittivity, local: 7.459
Field 0.1 MV/cm: gamma 3.790, 1D 44.26, averaged 9.166, slope 0.775
Field 0.2 MV/cm: gamma 5.360, 1D 212.7, averaged 32.81, slope 0.842
Field 0.5 MV/cm: gamma 8.475, 1D 4792, averaged 499.2, slope 0.897
Field 0.8 MV/cm: gamma 10.720, 1D 4.524e+04, averaged 3827, slope 0.916
Two-field range: 0.2 to 0.5 MV/cm
Two-field log slope: 0.874
Two-field apparent permittivity: 7.856
Backward share of averaged rate: 0.1002 %
Saddle escape area: 7.117 nm^2
Saddle-flux log slope: 0.646
Saddle-flux apparent permittivity: 14.38
Electron mass (rough): 1 free masses
Axis tunnelling factor: 1.237
Light electron mass (rough): 0.4 free masses
Axis tunnelling factor, light mass: 1.725
Escape time: 32.49 fs
Phonon energy (rough): 0.1 eV
Phonon period: 41.36 fs
Static relative permittivity (rough): 40
gamma with static permittivity: 3.282
1D enhancement, static: 26.63
Averaged enhancement, static: 6.235
Hot operating temperature: 358 K
gamma when hot: 7.102
Averaged enhancement when hot: 147.4
Averaged rate when hot: 5.271e+06 1/s
Gate image shift, mid-film trap: -0.2071 meV
Trap density for barrier overlap: 1.189e+19 1/cm^3
Breakdown field (rough): 1 MV/cm
Field / breakdown field: 0.5
\end{verbatim}
